# Acid Diffusion with Rapid Reversible Binding in a Resist

**The situation.** During the post-exposure bake of a chemically amplified resist, acid moves through a polymer film. At any moment an acid is either free or bound to a site on the polymer. Free acid has number density $f(x,t)$ and diffusivity $D$; bound acid has density $b(x,t)$ and does not move. The densities vary along $x$ only. A free acid binds at rate $k_{\rm on}$ and a bound acid is released at rate $k_{\rm off}$, both constant and uniform. This requires a uniform polymer in which few sites are occupied. Until part (f), no acid is created or destroyed. Define

$$c=f+b,\qquad k=k_{\rm on}+k_{\rm off},\qquad p=\frac{k_{\rm on}}{k}.$$

**Data.** $D=10\ \mathrm{nm^2/s}$, $k_{\rm on}=90\ \mathrm{s^{-1}}$, $k_{\rm off}=10\ \mathrm{s^{-1}}$, bake time $60\ \mathrm{s}$, bake temperature $373.15\ \mathrm{K}$. These are round model parameters.

## (a) Balance equations

**Question.** Show that $p$ is the fraction of time an acid spends bound. Write the balance equations and express $f$ through $c$ and $\partial_t b$ without approximation.

**Answer.** An event with constant rate $r$ has mean waiting time $1/r$. A free episode therefore lasts $1/k_{\rm on}$ on average and a bound episode $1/k_{\rm off}$. Over many episodes the bound fraction of time is

$$\frac{1/k_{\rm off}}{1/k_{\rm on}+1/k_{\rm off}}=\frac{k_{\rm on}}{k_{\rm off}+k_{\rm on}}=p,$$

where numerator and denominator were multiplied by $k_{\rm on}k_{\rm off}$. The free fraction is $1-p=k_{\rm off}/k$.

Free acid diffuses, is lost by binding and is gained by release. Bound acid only exchanges with free acid:

$$\partial_t f=D\,\partial_x^2 f-k_{\rm on}f+k_{\rm off}b,\qquad
\partial_t b=k_{\rm on}f-k_{\rm off}b .$$

In the sum the exchange terms cancel, because binding does not change the amount of acid:

$$\partial_t c=D\,\partial_x^2 f. \tag{1}$$

Substituting $b=c-f$ on the right of the binding equation gives

$$\partial_t b=k_{\rm on}f-k_{\rm off}c+k_{\rm off}f=kf-k_{\rm off}c,$$

and hence

$$f=(1-p)\,c+\frac{1}{k}\,\partial_t b. \tag{2}$$

## (b) Effective diffusivity

**Question.** Derive the diffusion equation for $c$ when binding is rapid. Show that acid bound 90 percent of the time diffuses at one tenth of its free diffusivity.

**Answer.** Consider first a uniform film, where $c$ is constant. With $f=c-b$ the binding equation becomes $\partial_t b=k_{\rm on}c-kb=-k(b-pc)$. A departure from $b=pc$ decays as $e^{-kt}$, so local equilibrium is reached after a few times $1/k$.

Diffusion then changes $c$ slowly. Let $s$ be the relative rate of this change. The last term of (2) is then of order $sb/k$, with $b\le c$, while the first is $(1-p)c=k_{\rm off}c/k$. If $s\ll k_{\rm off}$, the last term is negligible and $f\approx(1-p)c$. Equation (1) becomes

$$\partial_t c=D_{\rm eff}\,\partial_x^2 c,\qquad D_{\rm eff}=(1-p)D=\frac{k_{\rm off}}{k_{\rm on}+k_{\rm off}}\,D. \tag{3}$$

For $p=0.9$ this is $D_{\rm eff}=(1-0.9)D=D/10$. Bound acid counts towards the density but carries no flux, so the same gradient of $c$ drives only one tenth of the flux.

As $p\to0$ the free value $D$ returns. For strong binding, $k_{\rm on}\gg k_{\rm off}$, the result tends to $D\,k_{\rm off}/k_{\rm on}$.

## (c) How rapid is rapid?

**Question.** For a profile proportional to $\cos qx$, find the decay rate, its first correction for finite binding speed, and its value when binding is slow.

**Answer.** Set $f=F\cos(qx)\,e^{-st}$, $b=B\cos(qx)\,e^{-st}$ and $a=Dq^2$. The balance equations give

$$(a+k_{\rm on}-s)F=k_{\rm off}B,\qquad (k_{\rm off}-s)B=k_{\rm on}F.$$

Multiplying the two equations and dividing by $FB$ gives $(a+k_{\rm on}-s)(k_{\rm off}-s)=k_{\rm on}k_{\rm off}$. Expanding the left side,

$$ak_{\rm off}+k_{\rm on}k_{\rm off}-(a+k_{\rm on}+k_{\rm off})s+s^2=k_{\rm on}k_{\rm off},$$

so that

$$s^2-(a+k)s+ak_{\rm off}=0. \tag{4}$$

The slow root vanishes with $a$. Insert $s=\alpha a+\beta a^2+\dots$ and collect powers of $a$:

- Order $a$: $-k\alpha+k_{\rm off}=0$, so $\alpha=1-p$.
- Order $a^2$: $\alpha^2-\alpha-k\beta=0$, so $\beta=-\alpha(1-\alpha)/k=-p(1-p)/k$.

Therefore

$$s=(1-p)Dq^2\left[1-p\,\frac{Dq^2}{k}+\dots\right]. \tag{5}$$

The leading term is the decay rate $D_{\rm eff}q^2$ of equation (3). The correction is small when $Dq^2\ll k$. This is sufficient for any $p$, though not necessary for small $p$, where most acid is free anyway; it is what is meant here by "rapid". It is negative because the bound acid lags behind: where the density is falling, $\partial_t b<0$, and (2) gives less free acid than equilibrium would.

In the opposite case, $k\ll a$, the small root of (4) follows by neglecting $s^2$:

$$s\approx\frac{ak_{\rm off}}{a+k}\approx k_{\rm off}.$$

Neglecting $s^2$ is justified because $s\approx k_{\rm off}\ll a$. Release is now the bottleneck for the bound acid, and the rate no longer depends on $q$, so it does not describe diffusion. Starting from binding equilibrium, this root carries a fraction close to $p$ of the modulation; the free part decays at about $Dq^2$. Being bound 90 percent of the time is therefore not sufficient for (3).

## (d) The path of one acid

**Question.** An acid is created free at $x=0$. Find the variance of its position at time $t$, and examine short and long times.

**Answer.** The acid moves only while free, and its binding history does not depend on where it is. If its total free time is $T$, the variance is $2DT$; averaging over histories gives $\langle x^2\rangle=2D\langle T\rangle$.

Let $P(t)$ be the probability of being free. Then

$$\frac{dP}{dt}=-k_{\rm on}P+k_{\rm off}(1-P)=k_{\rm off}-kP,\qquad P(0)=1,$$

with solution $P=(1-p)+p\,e^{-kt}$. The mean free time is the integral of $P$:

$$\langle x^2\rangle=2D\left[(1-p)t+\frac{p}{k}\left(1-e^{-kt}\right)\right]. \tag{6}$$

For $kt\ll1$, $1-e^{-kt}\approx kt$ and the bracket becomes $(1-p)t+pt=t$: the acid has not yet bound and spreads with $D$. For $kt\gg1$ the variance grows as $2D_{\rm eff}t$, plus a constant head start $2Dp/k$. The ratio of the head start to $2D_{\rm eff}t$ is $p/(k_{\rm off}t)$, so for strong binding it is negligible only when $k_{\rm off}t\gg1$, a stricter condition than $kt\gg1$.

With the data, $\langle T\rangle=0.1\times60+0.9/100=6.009\ \mathrm{s}$, so $\langle x^2\rangle=2\times10\times6.009=120.18\ \mathrm{nm^2}$. The head start contributes $0.18\ \mathrm{nm^2}$.

A simulation of 20 000 independent acids gave a mean free time of $6.010\ \mathrm{s}$ and a variance of $121.0\ \mathrm{nm^2}$. The difference in variance lies within the sampling error of about 1 percent, $\sqrt{2/20\,000}$.

## (e) An acid grating

**Question.** The acid density has a cosine modulation of pitch $40\ \mathrm{nm}$, initially in binding equilibrium. Find the diffusion length $\sqrt{2D_{\rm eff}t}$ and the fraction of the modulation left after the bake. Compare with no binding at the same $D$, and check that binding is rapid.

**Answer.** From (3), $D_{\rm eff}=1.0\ \mathrm{nm^2/s}=1.0\times10^{-14}\ \mathrm{cm^2/s}$. The diffusion length is $\sqrt{2\times1\times60}=11.0\ \mathrm{nm}$, against $\sqrt{2\times10\times60}=34.6\ \mathrm{nm}$ without binding. A tenfold smaller diffusivity shortens the length by $\sqrt{10}$.

The wavenumber satisfies $q^2=(2\pi/40)^2=0.02467\ \mathrm{nm^{-2}}$, so $D_{\rm eff}q^2=0.02467\ \mathrm{s^{-1}}$. The remaining modulation is

$$e^{-0.02467\times60}=e^{-1.480}=0.228 .$$

Without binding the exponent is ten times larger and $3.7\times10^{-7}$ remains. The acid modulation at the end of the bake survives in one case and is erased in the other, because the diffusivity enters the exponent. Deprotection accumulates over the whole bake. If its rate is simply proportional to the total acid density $c$, the relevant quantity is the time average $(1-e^{-u})/u$, with $u$ the exponent above. This is 0.52 with binding and 0.068 without, a much smaller contrast between the two cases. If only free acid deprotects, the modulation relative to the mean is unchanged, but binding also cuts the deprotection itself by $1-p$, so the absolute modulation is $0.1\times0.52=0.052$, slightly below the 0.068 without binding.

Here $Dq^2/k=0.2467/100=0.0025$, so binding is rapid. Equation (5) predicts a rate lower by $0.9\times0.0025$, or 0.22 percent, and the numerical root of (4) agrees.

If both binding rates are reduced by $10^4$, $p$ remains 0.9 but $k=0.01\ \mathrm{s^{-1}}$ is far below $Dq^2$. The slow decay rate is then only 0.039 of what (3) predicts, close to the limit $k_{\rm off}$ of part (c).

## (f) Adding a quencher

**Question.** An immobile quencher destroys free acid at rate $k_q=0.5\ \mathrm{s^{-1}}$, initially uniform; bound acid is protected. How does rapid binding alter the initial loss, and how far does an acid travel before it is quenched if $k_q$ stays constant?

**Answer.** The loss adds $-k_qf$ to the equation for $f$, and hence to (1). If $k_q\ll k$ as well, $f\approx(1-p)c$ still holds and

$$\partial_t c=(1-p)\left[D\,\partial_x^2c-k_qc\right].$$

Binding slows diffusion and quenching by the same factor. The loss rate of total acid is $0.1\times0.5=0.05\ \mathrm{s^{-1}}$, a time of $20\ \mathrm{s}$; the two-state equations give $0.0498\ \mathrm{s^{-1}}$.

The mean lifetime is $1/[(1-p)k_q]$, so the variance at the moment of quenching is

$$2(1-p)D\times\frac{1}{(1-p)k_q}=\frac{2D}{k_q}=40\ \mathrm{nm^2},$$

or 6.3 nm root mean square along $x$ (the distance in three dimensions is $\sqrt3$ larger, 11 nm). This average runs over all lifetimes; the 95 percent of acids quenched within a 60 s bake have a variance of about $34\ \mathrm{nm^2}$. In the average over all lifetimes the factor $1-p$ cancels: binding delays the acid without changing how far it travels before being quenched. Within a bake that is not long compared with $1/[(1-p)k_q]$ it does matter: for $p=0.99$ only 26 percent are quenched in 60 s, with a variance of about $6\ \mathrm{nm^2}$.

The constant rate fails as quencher is consumed. With $0.01$ quencher and $0.05$ acid molecules per $\mathrm{nm^3}$, and one acid neutralised per quencher, at most 20 percent of the acid is removed on average. Each quencher is consumed at an initial rate $(0.5/0.01)\times0.1\times0.05=0.25\ \mathrm{s^{-1}}$, so most of it is gone within 10 s. In a uniform, well-mixed film the quencher density obeys $dQ/dt=-5\,Q\,(0.04+Q)$, with $Q$ in $\mathrm{nm^{-3}}$ and $t$ in s. The acids that are quenched then live $\ln(0.05/0.04)/(5\times0.01)\approx4.5$ s on average and travel about 3 nm along $x$, not 20 s and 6.3 nm. This is a mean-field estimate: the quenchers are about 4.6 nm apart and the rate constant $50\ \mathrm{nm^3/s}$ equals the diffusion limit $4\pi DR$ for $R=0.4$ nm, so acids that start near a quencher can make the actual times somewhat shorter. The local fraction can be larger where acid is scarce.

## (g) Occupied sites

**Question.** Let the site density be $S=5\ \mathrm{nm^{-3}}$, where each site holds at most one acid. Find $D_{\rm eff}$ without assuming that few sites are occupied. Evaluate it for $c=0.05$ and $5\ \mathrm{nm^{-3}}$.

**Answer.** Only the fraction $1-b/S$ of sites is vacant, so local equilibrium reads $k_{\rm on}f(1-b/S)=k_{\rm off}b$. Collecting $b$ and defining $K=k_{\rm on}/(k_{\rm off}S)=1.8\ \mathrm{nm^3}$,

$$b=\frac{SKf}{1+Kf},\qquad \frac{dc}{df}=1+\frac{SK}{(1+Kf)^2}.$$

The flux is $-D\,\partial_xf=-D\,(df/dc)\,\partial_xc$, and therefore

$$\partial_tc=\partial_x\!\left[D_{\rm eff}(c)\,\partial_xc\right],\qquad D_{\rm eff}(c)=\frac{D}{1+SK/(1+Kf)^2}. \tag{7}$$

For $Kf\ll1$ this is $D/(1+k_{\rm on}/k_{\rm off})=(1-p)D$, as before. At $c=0.05\ \mathrm{nm^{-3}}$, 0.9 percent of the sites are occupied and $D_{\rm eff}=1.016\ \mathrm{nm^2/s}$, 1.6 percent above the dilute value.

At $c=5\ \mathrm{nm^{-3}}$ the free fraction is 0.282, yet $D_{\rm eff}=5.8\ \mathrm{nm^2/s}$, not $0.282D=2.8\ \mathrm{nm^2/s}$. The spreading of a density gradient depends on how much *added* acid stays free, $df/dc$, and this exceeds $f/c$ when the sites are filling. The rule "free fraction times $D$" for the spreading of a profile holds when few sites are occupied, and again for $c\gg S$, where both $df/dc$ and $f/c$ tend to 1; it fails in between. The value $c=5\ \mathrm{nm^{-3}}$ only illustrates (7): it is comparable with the density of a neat liquid photoacid, where a constant $D$ and non-interacting free acid no longer hold.

## (h) Comparison with a real resist

**Question.** Which neglected effects matter most for these parameters?

**Answer.** A bake of about a minute near 100 °C and acid diffusion lengths of order 10 nm are roughly typical of chemically amplified resists. The binding rates are illustrative, and real values depend on the polymer and the acid. Each change below is made alone and compared with $D_{\rm eff}=1.00\ \mathrm{nm^2/s}$.

- **Changing polymer.** Deprotection alters the binding sites during the bake. Raising $k_{\rm on}/k_{\rm off}$ from 9 to 10.8 gives $10/11.8=0.85\ \mathrm{nm^2/s}$, a fall of 15 percent. This treats the change as uniform and present from the start. Deprotection follows the acid pattern, so $p$ varies with $x$ and (1) becomes $\partial_tc=D\,\partial_x^2[(1-p(x))c]$: acid gathers where binding is stronger and tends to $c\propto1+k_{\rm on}/k_{\rm off}$ rather than to a flat profile, which no single $D_{\rm eff}$ describes.
- **Mobile bound acid.** If bound acid has diffusivity $D_b$, (1) gains $D_b\,\partial_x^2b$ and $D_{\rm eff}=(1-p)D+pD_b$. For $D_b=0.1\ \mathrm{nm^2/s}$ this is $1.09\ \mathrm{nm^2/s}$: a bound mobility of 1 percent of $D$ adds 9 percent.
- **Temperature.** Take $D\propto e^{-E_h/k_BT}$ and $k_{\rm on}/k_{\rm off}\propto e^{E_b/k_BT}$, with assumed energies $E_h=0.8$ eV and $E_b=0.3$ eV. A bake 1 K hotter gives $1.09\ \mathrm{nm^2/s}$, since acid then moves faster and is bound less.
- **Unequal sites.** If the binding energies have a Gaussian spread $\sigma$ about the same median, equilibrium replaces $k_{\rm on}/k_{\rm off}$ by its average, larger by $e^{\sigma^2/2(k_BT)^2}$. An assumed $\sigma=0.02$ eV gives $0.84\ \mathrm{nm^2/s}$ and $\sigma=0.05$ eV gives $0.32\ \mathrm{nm^2/s}$; the deepest sites also equilibrate slowly.

For the sizes of change assumed here, these effects outweigh finite binding speed (0.22 percent) and site saturation (1.6 percent); smaller changes would matter less, roughly in proportion for the first three effects and roughly as $\sigma^2$ for unequal sites. These sizes are assumed, not measured, so the ranking is not established for a real resist. Quenching is a separate matter: it removes acid and reshapes the profile, so the modulation in part (e) describes transport alone, not the complete latent image. Further values are listed in the numerical output.

## Computed results

```
Free diffusivity D: 10.0 nm^2/s
Binding rate, release rate: 90, 10 1/s
Equilibrium bound fraction p: 0.90
Binding relaxation time 1/k: 10.0 ms
Bake time, temperature: 60 s, 373.15 K
Effective diffusivity: 1.000 nm^2/s
Effective diffusivity: 1.00e-14 cm^2/s
Eigenvalue D_eff/D at p = 0.00: 1.00000
Eigenvalue D_eff/D at p = 0.50: 0.49997
Eigenvalue D_eff/D at p = 0.90: 0.09999
Eigenvalue D_eff/D at p = 0.99: 0.01000
Diffusion length without binding: 34.64 nm
Diffusion length with binding: 10.95 nm
Grating pitch: 40 nm
Grating q^2: 0.02467 1/nm^2
Free decay rate D q^2: 0.2467 1/s
Rapidity ratio D q^2/k: 0.00247
Decay rate from law: 0.024674 1/s
Decay rate from two-state equations: 0.024619 1/s
Finite-speed reduction of rate: 0.222 percent
Modulation left, law: 0.2275
Modulation left, two-state equations: 0.2283
Modulation left without binding: 3.72e-07
Slow-binding test k_on, k_off: 0.0090, 0.0010 1/s
Slow-binding decay rate / law: 0.0391
Mean free time in bake, formula: 6.0090 s
Mean free time in bake, random walks: 6.0103 s
Variance, lattice: 120.180 nm^2
Variance, random walks: 120.97 nm^2
Extra variance from free start: 0.180 nm^2
Largest profile error / peak: 0.143 percent
Largest bound-fraction error within 3 lengths: 5.51e-04
Site density, acid density: 5.00, 0.05 1/nm^3
Binding constant K: 1.80 nm^3
Acid 0.05 1/nm^3: D_eff with saturation 1.0164 nm^2/s
  free fraction 0.1008, occupied sites 0.0090
Acid 5.00 1/nm^3: D_eff with saturation 5.8220 nm^2/s
  free fraction 0.2824, occupied sites 0.7176
Assumed bound-acid diffusivity: 0.10 nm^2/s
D_eff with mobile bound acid: 1.090 nm^2/s
D_eff with k_on/k_off raised 20 percent: 0.847 nm^2/s
Binding energy, hop barrier: 0.3, 0.8 eV
D_eff at bake 1 K hotter: 1.093 nm^2/s
Bound fraction at bake 1 K hotter: 0.8977
Quencher density: 0.01 1/nm^3
Quencher/acid ratio: 20 percent
Initial quench rate of free acid: 0.50 1/s
Initial quench rate of total acid, law: 0.0500 1/s
Same rate from two-state equations: 0.0498 1/s
Initial quench time of total acid: 20.0 s
```
